# Why zT can diverge in a momentum-conserving one-dimensional fluid

**Q:** I am told that collisions can raise the thermoelectric figure of merit of a one-dimensional fluid without limit. I would expect better electrical conduction to bring better heat conduction with it. What separates the two?

**A:** The heat conductance in $zT$ is measured with the particle current stopped. Take a channel of length $L$ between two reservoirs, particles of charge $q$, and $k_B=1$. The particle and energy currents $J_N,J_E$ run from left to right, and $\Delta$ means left minus right. For small biases

$$J_i=\sum_j\Lambda_{ij}X_j,\qquad X_N=\Delta\!\left(\frac{\mu}{T}\right)=\frac{\Delta\mu}{T}-\frac{\mu\Delta T}{T^2},\qquad X_E=-\Delta\!\left(\frac1T\right)=\frac{\Delta T}{T^2},$$

where $\mu$ includes the electrical potential energy. Without a magnetic field, $\Lambda_{NE}=\Lambda_{EN}$. Write $\bar h=\Lambda_{EN}/\Lambda_{NN}$, the energy carried per particle under an isothermal bias.

At $\Delta T=0$ the electric current is $qJ_N=q\Lambda_{NN}\Delta\mu/T$ and the voltage is $\Delta\mu/q$, so $G=q^2\Lambda_{NN}/T$. At $J_N=0$ we have $X_N=-\bar hX_E$. Putting in the two affinities gives $\Delta\mu=-(\bar h-\mu)\Delta T/T$, hence

$$S=-\frac{\Delta\mu}{q\Delta T}=\frac{\bar h-\mu}{qT}.$$

The energy current that remains is $(\Lambda_{EE}-\bar h\Lambda_{NE})X_E$. Therefore

$$K=\frac{\det\Lambda}{T^2\Lambda_{NN}},\qquad zT=\frac{GS^2T}{K}=\frac{(\bar h-\mu)^2\Lambda_{NN}^2}{\det\Lambda}.$$

A large $\Lambda$ is not enough. We need a determinant that is small compared with $(\bar h-\mu)^2\Lambda_{NN}^2$, which means that particles and energy, measured from $\mu$, travel almost entirely as one combined flow.

**Q:** Why should momentum conservation produce one combined flow?

**A:** Let the particles be identical, with mass $m$ and short-range forces. The total particle current is $\sum_i v_i=P/m$. Collisions conserve $P$, so they cannot make this current decay.

The energy current has a part that is locked to $P$. For nearest-neighbour pairs with spacing $r_i$, energy $\phi_i$ and repulsive force $F_i=-\phi'(r_i)$,

$$J_E=\sum_i\left[v_i\left(\frac{mv_i^2}{2}+\frac{\phi_{i-1}+\phi_i}{2}\right)+\frac{r_iF_i}{2}(v_i+v_{i+1})\right].$$

Here $J_E$ is the current summed over the fluid. Correlate it with $P$ in equilibrium. The kinetic term gives $\tfrac12m^2\langle v^4\rangle=\tfrac32T^2$ per particle, the potential term $T\langle\phi\rangle$, and the force term $T\langle rF\rangle$. At pressure $p$ the spacings have weight $w=e^{-(\phi+pr)/T}$. Since $rw$ vanishes at both ends of the range, $\int(rw)'dr=0$, which reads $1+\langle r(F-p)\rangle/T=0$, or $\langle rF\rangle=p\langle r\rangle-T$. The sum is

$$\frac{\langle J_EP\rangle}{N}=T\left(\frac T2+\langle\phi\rangle+p\langle r\rangle\right)=Th,$$

with $h$ the enthalpy per particle. Since $\langle J_NP\rangle=NT$, the projection of $J_E$ on $P$ is $hJ_N$. As a numerical case, take $\phi=1/r^3$ and $p=T=1$. Integration over the spacing gives $h=2.927$, and 200,000 random six-particle configurations give $\langle J_EP\rangle/\langle J_NP\rangle=2.929$.

The flow thus carries $h$ per particle. Because $\mu=h-Ts$, with $s$ the entropy per particle, the bulk Seebeck coefficient is $S=(h-\mu)/(qT)=s/q$.

**Q:** And the rest of the energy current?

**A:** The remainder $J_E-hJ_N$ is uncorrelated with $P$ by construction. It is also uncorrelated with particle number and energy, because it changes sign when all velocities are reversed and they do not. A current can keep a permanent part only through its overlap with conserved quantities. If number, momentum and energy are the only local ones, which is what I assume when I call the fluid nonintegrable, the remainder has no permanent part. In a long channel

$$\Lambda\simeq\Lambda_{NN}\begin{pmatrix}1&h\\h&h^2\end{pmatrix}+\begin{pmatrix}0&0\\0&T^2K\end{pmatrix},\qquad\det\Lambda=\Lambda_{NN}T^2K.$$

The first matrix has zero determinant, so the ballistic part cancels from the heat conductance.

It remains to see how $\Lambda_{NN}$ depends on length. In a steady flow the momentum flux $p+\rho u^2$, less the viscous stress, is uniform. The flow speed $u$ is first order in the bias, and its gradient is second order because $nu$ is uniform. To first order the pressure is therefore uniform too, and the bulk offers no resistance. The resistance sits at the ends, $G$ tends to a constant, and $\sigma=GL$ grows as $L$. If $\kappa=KL$ grows more slowly than $L$, then $K\to0$ and $zT$ diverges.

**Q:** Free electrons conserve momentum as well. Why do they not show this?

**A:** They conserve too much. Each velocity class carries its own permanent current, so stopping the net particle flow does not stop the energy flow: fast particles go one way and slow ones the other.

For a nondegenerate reservoir the emitted particle flux is

$$\Gamma=\frac{g}{2\pi\hbar}\int_0^\infty e^{(\mu-\varepsilon)/T}d\varepsilon=\frac{gT}{2\pi\hbar}e^{\mu/T},$$

with $g$ the degeneracy. The emitted energy flux is $T\Gamma$, because the mean of $\varepsilon$ with this weight is $T$. In terms of $x=\mu/T$ and $\beta=1/T$, the fluxes vary as $e^x/\beta$ and $e^x/\beta^2$. Differentiating, with $X_N=dx$ and $X_E=-d\beta$,

$$\Lambda_{\rm free}=\Gamma\begin{pmatrix}1&T\\T&2T^2\end{pmatrix},\qquad zT=\frac{(T-\mu)^2}{T^2(2-1)}=\left(1-\frac{\mu}{T}\right)^2.$$

There is no $L$ in it. Here $\sigma$ and $\kappa$ both grow as $L$. The collisions are needed to destroy the second ballistic channel, and momentum conservation is needed to save the first. Collisions in pairs are not enough: in one dimension two equal masses can only keep or exchange their velocities, so the set of velocities stays the same. It takes encounters of three or more particles to change it.

**Q:** How slowly does $\kappa$ grow in the colliding fluid?

**A:** Scaling theory gives $\kappa\propto L^{1/3}$. This is an argument, not a theorem, but the divergence of $zT$ needs only an exponent below one.

Sound carries the slow part of the heat current. To second order in a wave, the energy current less $h$ times the particle current is $u(\delta\epsilon+\delta p)-hu\,\delta n$, with $\epsilon$ the internal energy density. At fixed entropy per particle $\delta\epsilon=h\,\delta n$, which leaves $u\,\delta p=\pm\rho cu^2$, since $\delta p=\pm\rho cu$ for a wave moving right or left at speed $c$. This is the energy of the wave moving at the speed of sound.

Seen in a frame moving with it, a sound mode of amplitude $\varphi$ obeys the noisy Burgers equation

$$\partial_t\varphi+\partial_x\!\left(\frac a2\varphi^2-D\,\partial_x\varphi+\text{noise}\right)=0.$$

Stretch $x$ by $b$ and $t$ by $b^z$. Equilibrium fluctuations are uncorrelated in space, $\langle\varphi\varphi\rangle\propto\delta(x)$, so $\varphi$ scales as $b^{-1/2}$. The time derivative scales as $b^{-1/2-z}$ and the nonlinear term as $b^{-2}$. The coefficient $a$ is not changed by fluctuations, because a uniform shift of $\varphi$ must change the wave speed by the same amount on every scale. Equating the powers gives $z=3/2$, and a sound packet has width $w\propto t^{2/3}$. This requires $a\neq0$.

The heat current is quadratic in $\varphi$. If its correlation is approximated by the square of the packet shape $f=w^{-1}F(x/w)$, then

$$C(t)\propto\int f^2dx\propto\frac1w\propto t^{-2/3},\qquad\kappa\propto\int^{L/c}t^{-2/3}dt\propto L^{1/3}.$$

The cutoff is the time after which sound has left through the ends. With $G$ and $S$ constant, $zT\propto L/\kappa\propto L^{2/3}$.

**Q:** Can you show me a channel in which this happens?

**A:** I simulated one with mass, temperature, cell length and time step all equal to one, and on average four particles per cell. Particles fly freely for one step. A grid of cells is then laid down at a random offset, and in each cell, with probability one half, every velocity $v$ is replaced by $2V-v$, where $V$ is the cell's mean velocity. The sum of $2V-v$ over a cell equals the sum of $v$, and the same holds for the squares, so momentum and energy are conserved. The reservoirs emit thermal particles. One run had a density bias $X_N=0.5$ at equal temperatures, the other had reservoirs at $T=1.2$ and $0.8$ with equal pressure. Together they give $\Lambda$.

A second, "lossy" fluid has the same collisions and reservoirs, but each velocity then receives a random sign. This keeps the energy and destroys the momentum. I set $\mu/T=-2.09$ throughout; the wire below explains the choice. Errors are one standard error of sampling and leave out the effect of the finite biases. $\Lambda_{NN}$ and $K$ are in the simulation's units.

| Fluid | $L$ | $\Lambda_{NN}$ | $K$ | $zT$ |
|---|---|---|---|---|
| conserving | 20 | 1.38 ± 0.01 | 0.441 ± 0.003 | 36.7 ± 0.4 |
| conserving | 40 | 1.32 ± 0.02 | 0.266 ± 0.008 | 59 ± 2 |
| conserving | 80 | 1.33 ± 0.01 | 0.167 ± 0.007 | 96 ± 4 |
| lossy | 20 | 0.094 ± 0.005 | 0.125 ± 0.006 | 9.5 ± 0.8 |
| lossy | 80 | 0.027 ± 0.002 | 0.036 ± 0.004 | 8.8 ± 1.3 |

With momentum conserved, particle conductance stays nearly constant while heat conductance falls. With momentum lost, both fall together and $zT$ does not grow within the error. Free particles would have $(1+2.09)^2\approx9.6$ at any length.

**Q:** From 20 to 80 cells your $zT$ grows as $L^{0.69}$. Does that confirm the two-thirds law?

**A:** No. The thermal resistance $1/K$ includes the contacts. It is 2.27, 3.77 and 5.98 at the three lengths. A constant $\kappa$ plus a fixed contact resistance would make the second increase twice the first, or 3.0; it is 2.2. The difference is about 1.8 standard errors of sampling, which does not exclude normal heat conduction. It would also make $zT$ diverge, then as $L$.

There is a second reservation. At $L=80$ the density-biased run gives $\bar h=1.38$, whereas this gas has $h=3/2$: one half from kinetic energy and one from $p/n$. Two effects can lower it. The reservoirs emit only $T$ per particle, which still matters in a channel of finite length, and the bias was probably too large for the linear regime. In the bulk

$$J_E=c_pTJ_N-\kappa\frac{dT}{dx},\qquad c_p=\frac32,$$

so a temperature disturbance varies as $\exp(c_pJ_Nx/\kappa)$. Linear response needs $c_pJ_N/K\ll1$. Here $J_N=1.33\times0.5=0.67$, and the ratio is $1.5\times0.67/0.167\approx6$. The table does not separate this effect from that of the contacts. Replacing 1.38 by 1.5 would raise the factor $(\bar h-\mu)^2$ in $zT$ by $(3.59/3.47)^2-1\approx7\%$. The $K$ computed from the two runs would rise by about 4%, which leaves a net change near 3%. The bias also shifts the measured conductances. With smaller biases, $X_N=0.15$ and $T=1.1$ and $0.9$, the 80-cell channel gives $\bar h=1.44$, $\Lambda_{NN}=1.28$, $K=0.170$ and $zT=94\pm3$, and the 20-cell channel gives $zT=35.5$. The ratio $c_pJ_N/K$ is then still 1.7 at $L=80$, so this is not yet the strict linear limit, but the shifts in $zT$ are a few percent, far less than the growth in the table.

**Q:** Would such a device approach Carnot efficiency?

**A:** Within linear response, yes. Let the current be a fraction $y$ of its short-circuit value, $I=yGS\Delta T$. The output voltage is $(1-y)S\Delta T$ and the heat drawn is $K\Delta T+TSI$. With $Z=zT$ and $\eta_C=\Delta T/T$,

$$\frac{\eta}{\eta_C}=\frac{y(1-y)Z}{1+Zy}.$$

Setting the derivative to zero gives $1-2y-Zy^2=0$, so $y=1/(r+1)$ with $r=\sqrt{1+Z}$. Then $1+Zy=r$, and

$$\left(\frac{\eta}{\eta_C}\right)_{\max}=\frac{r-1}{r+1}.$$

For $Z=96$ this is 0.82. The bias condition now matters. At this load $c_pJ_N/K=(c_p/s)(r-1)\Delta T/T$, because $Z=s^2\Lambda_{NN}/K$ and $yZ=r-1$. The linear derivation is therefore secure only for

$$\frac{\Delta T}{T}\ll\frac{s}{c_p(r-1)}\approx\frac{3.47}{1.5\times8.8}\approx0.26.$$

This does not mean that the efficiency drops as soon as the limit is passed, only that the formula is no longer guaranteed. The right-hand side shrinks as $zT$ grows. The approach to Carnot efficiency is thus established for ever smaller temperature differences, not for a fixed one.

**Q:** What would be left of it in a silicon wire on my bench?

**A:** Very little. Take rough typical values at 300 K: a wire 5 nm by 5 nm, 0.1 electrons per nm, mass $0.19\,m_e$ along the wire, and degeneracy 8 from two spins and four valleys. The thermal wavelength is 9.87 nm, so $\mu/T=\ln(0.1\times9.87/8)=-2.09$, the value used above. Four electrons per cell make a cell 40 nm long, and 80 cells make 3.2 µm. This cell length, and the collision rate that comes with it, are choices of the model, not calculated properties of electrons in silicon. The conserving fluid would have $|S|\approx300$ µV/K, $G\approx32$ µS and an electronic $K\approx8.9$ pW/K.

The lattice also conducts heat. With a rough 10 W/(m K), which is on the high side for so thin a wire, it adds $10\times(5\times10^{-9})^2/(3.2\times10^{-6})$ W/K, or 78 pW/K. This lowers $zT$ from 96 to $96\times8.9/(8.9+78)\approx10$, still for electrons that never lose momentum.

Real electrons lose it to phonons, impurities and surfaces. A rough mobility of 500 cm²/(V s) means a relaxation time of 0.054 ps and a path of 8 nm, shorter than the 40 nm collision cell and even than the mean distance of 10 nm between electrons. Friction equals the contact resistance of the ideal fluid after only about 25 nm, so the growth has no room to begin. The lossy fluid is the better guide. The directions of its velocities are randomized every 0.26 ps step, which corresponds to 1200 cm²/(V s), and with lattice heat included its $zT$ is 0.21. At 500 cm²/(V s), with $S$ unchanged and the lattice dominating $K$, it would be near 0.09. Both values depend strongly on the rough lattice conductivity: at 5 W/(m K), roughly what fully diffuse scattering at the walls allows in so thin a wire, they would nearly double, and the value 10 for the conserving fluid would become about 18.

Other omissions matter too. With the permittivity of bulk silicon, the Coulomb energy at the mean spacing is $0.48\,k_BT$. But much of the electric field runs outside so thin a wire, and with oxide around it the energy is about $1.5\,k_BT$. Unless a nearby gate screens it, this force is also long-ranged, unlike the forces assumed above. The ideal-gas figures for the wire are therefore only a rough guide. The next subband has a Boltzmann weight of 0.15, and the heavy valleys hold about a tenth as many electrons as the light ones. If these electrons shared the flow, they would raise $|S|$ by about a fifth. The occupation parameter $e^{\mu/T}=0.12$ makes classical statistics a fair approximation: Fermi statistics change the entropy per electron by less than 1% and lower the free-particle $zT$ from 9.6 to 8.8. The 8 nm path, however, is shorter than the thermal wavelength of 9.87 nm, so the picture of classical flights between scattering events is itself only rough at 500 cm²/(V s).

To look for the effect, you need a channel much longer than the distance over which electron collisions relax the velocity distribution, and shorter than the distance over which friction matches the contacts. Because pair collisions in a single band only exchange velocities, the first distance can be much longer than the distance between collisions. Lattice heat must also be kept small or subtracted. This silicon wire fails the first pair of conditions before lattice heat is considered.
